**Conductance of a slit from ballistic to viscous electron flow**

The program studies a slit of width w in a two-dimensional electron system with momentum-conserving collisions of mean free path l. The Sharvin value is G_S = (g e²/h)(k_F w/π), with degeneracy g and Fermi wave number k_F; the viscous value is G_vis = π n² e² w²/(32 η), with density n and viscosity η. It asserts that the derived line response agrees with explicit angular sums of the kinetic equation, and that a discretized Stokes problem gives the viscous slit flux. It also asserts the coefficient 1/4 of the weak-collision logarithm by two routes, its change of sign when collisions destroy momentum, and the outward edge displacement found in wide slits. The output shows that the solved conductance exceeds G_S throughout the scan from w/l = 0.01 to 60, and that G_S + G_vis is an interpolation with a largest error of 6.9 %. For a 500 nm graphene slit with rough typical parameters, the single-rate model gives 10.2 mS against a Sharvin value of 4.37 mS. Slowing the odd angular harmonics 3, 5 and 7 to one tenth of the rate, a strong reduction chosen as a trial, raises the ratio to G_S from 2.34 to 3.98, so the result depends on the assumption of a single collision rate.

## Numerical check

```python
"""
Result under test: a slit of width w in a 2D electron system whose electrons
collide with conserved momentum (mean free path l) conducts better than the
Sharvin value G_S = (g e^2/h)(k_F w/pi).  For w >> l the conductance tends to
G_vis = pi n^2 e^2 w^2/(32 eta), eta = n m v_F l/4, G_vis/G_S = pi^2 w/(16 l).
The sum G_S + G_vis is an interpolation whose error is computed here.
Symbols: g degeneracy, k_F Fermi wave number, n density, eta viscosity,
m = hbar k_F/v_F.  Kinetic part: lengths in units of l, velocity in v_F.
kappa = wave number along the screen times l.
The wall is a line force that makes the current on the screen vanish.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, expit


# ---------- response of the current on the screen line to a line force ------
def line_response(kappa):
    return ((1 + (kappa + 1 / kappa) * np.arctan2(1.0, kappa)) / np.pi
            + 1 / (2 * kappa))


def response_from_angles(kappa, n_angle=20000, n_q=40):
    """Solve the kinetic equation by explicit angular sums, integrate over q."""
    theta = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
    modes = np.array([np.ones(n_angle), np.sqrt(2) * np.cos(theta),
                      np.sqrt(2) * np.sin(theta)])
    x, weight = np.polynomial.legendre.leggauss(n_q)
    t, weight = np.pi / 4 * (x + 1), np.pi / 4 * weight
    total = 0.0
    for ti, wi in zip(t, weight):
        q = kappa * np.tan(ti)
        free = 1 / (1 + 1j * (kappa * np.cos(theta) + q * np.sin(theta)))
        a = (modes * free) @ modes.T / n_angle
        full = np.linalg.solve(np.eye(3) - a, a)
        total += wi * full[2, 2].real * kappa / np.cos(ti) ** 2
    return total / np.pi


for kap in (0.5, 1.0, 2.0):
    assert abs(response_from_angles(kap) / line_response(kap) - 1) < 1e-5


def response_with_rates(kappa, odd_rate):
    """Same response when harmonics 3, 5, 7 relax at odd_rate (others at 1)."""
    x, weight = np.polynomial.legendre.leggauss(200)
    t, weight = np.pi / 4 * (x + 1), np.pi / 4 * weight
    big_k = kappa[:, None] / np.cos(t)[None, :]
    quarter = big_k ** 2 / 4
    chain = (1 + np.sqrt(1 + big_k ** 2)) / 2
    for harmonic in range(7, 1, -1):
        rate = odd_rate if harmonic % 2 else 1.0
        chain = rate + quarter / chain
    return kappa / np.pi * ((chain / quarter) @ weight)


kap_test = np.array([0.01, 0.3, 3.0, 100.0])
assert np.allclose(response_with_rates(kap_test, 1.0),
                   line_response(kap_test), rtol=1e-5)

# ---------- slit equation in even Legendre polynomials ----------------------
N_POLY = 40
edges = np.concatenate(([0.0], np.geomspace(1e-7, 1.0, 40),
                        np.linspace(1.0, 1501.0, 601)[1:]))
gx, gw = np.polynomial.legendre.leggauss(10)
half = np.diff(edges) / 2
t_nodes = ((edges[:-1] + half)[:, None] + half[:, None] * gx).ravel()
t_weights = (half[:, None] * gw).ravel()
orders = 2 * np.arange(N_POLY)
bessel = spherical_jn(orders[:, None], t_nodes[None, :])
bessel = bessel * ((-1.0) ** np.arange(N_POLY))[:, None]


def slit_ratio(w_over_l, response=line_response, n_poly=N_POLY):
    """Conductance of the slit divided by the Sharvin value."""
    kappa = t_nodes / (w_over_l / 2)
    deficit = np.pi / 2 - 1 / response(kappa)
    b = bessel[:n_poly]
    matrix = (np.diag(np.pi / (2 * orders[:n_poly] + 1))
              - 4 / np.pi * (b * (deficit * t_weights)) @ b.T)
    rhs = np.zeros(n_poly)
    rhs[0] = 2.0
    return np.linalg.solve(matrix, rhs)[0] * np.pi / 2


assert abs(slit_ratio(1e-6) - 1) < 1e-4
assert abs(slit_ratio(10.0, n_poly=28) / slit_ratio(10.0) - 1) < 1e-3

# ---------- weak collisions: logarithm, by two roads ------------------------
gain_a = (slit_ratio(1e-4) - 1) / 1e-4
gain_b = (slit_ratio(1e-3) - 1) / 1e-3
log_solver = (gain_a - gain_b) / np.log(10)
rx, rw = np.polynomial.legendre.leggauss(60)
log_r = np.log(10) + np.log(10) * (rx + 1) / 2        # r from 10 w to 100 w
angle = np.pi * (rx + 1) / 2
radius = np.exp(log_r)[:, None]
px, py = radius * np.cos(angle), radius * np.sin(angle)
window = np.arctan2(py, px - 0.5) - np.arctan2(py, px + 0.5)
area = radius ** 2 * np.outer(rw * np.log(10) / 2, rw * np.pi / 2)
back_density = window ** 2
back_momentum = -2 * (2 * np.sin(window / 2)) ** 2
log_conserving = (-np.sum(area * (back_density + back_momentum))
                  / (2 * np.pi) / np.log(10))
log_relaxing = -np.sum(area * back_density) / (2 * np.pi) / np.log(10)
assert abs(log_conserving - 0.25) < 0.005
assert abs(log_relaxing + 0.25) < 0.005
assert abs(log_solver - 0.25) < 0.01

# ---------- viscous limit: Stokes half-plane and slit flux ------------------
X, Y, k, eta_s = sp.symbols("x y k eta", positive=True)
decay = sp.exp(-k * Y)
ux = k * Y * decay * sp.sin(k * X)
uy = (1 + k * Y) * decay * sp.cos(k * X)
pressure = 2 * eta_s * k * decay * sp.cos(k * X)
assert sp.simplify(sp.diff(ux, X) + sp.diff(uy, Y)) == 0
for comp, var in ((ux, X), (uy, Y)):
    lap = sp.diff(comp, X, 2) + sp.diff(comp, Y, 2)
    assert sp.simplify(eta_s * lap - sp.diff(pressure, var)) == 0
assert ux.subs(Y, 0) == 0 and sp.diff(uy, Y).subs(Y, 0) == 0

# |k| acts in real space as the finite part of -1/(pi (x-x')^2)
cells = 800
grid = np.linspace(-0.5, 0.5, cells + 1)
mid = (grid[1:] + grid[:-1]) / 2
abs_k = -(1 / (mid[:, None] - grid[None, 1:])
          - 1 / (mid[:, None] - grid[None, :-1])) / np.pi
# unit pressure drop, unit viscosity, unit width: 2|k|u = 1/2 in the slit
stokes_flux = np.linalg.solve(2 * abs_k, np.full(cells, 0.5)).sum() / cells
assert abs(stokes_flux / (np.pi / 32) - 1) < 0.005

# ---------- next viscous order: outward displacement of the edges -----------
def edge_integrand(kap):
    return np.log(kap * line_response(kap)) / kap ** 2


edge_shift = (0.5e-4 + quad(edge_integrand, 1e-4, 1)[0]
              + quad(edge_integrand, 1, np.inf)[0]) / np.pi


def shift_from_slit(w_over_l):
    viscous = np.pi ** 2 * w_over_l / 16
    return (np.sqrt(slit_ratio(w_over_l) / viscous) - 1) * w_over_l / 2


shift_numeric = 2 * shift_from_slit(60.0) - shift_from_slit(30.0)
assert abs(shift_numeric / edge_shift - 1) < 0.02

# ---------- whole crossover -------------------------------------------------
scan = np.geomspace(0.01, 60, 40)
solved = np.array([slit_ratio(s) for s in scan])
summed = 1 + np.pi ** 2 * scan / 16
deviation = solved / summed - 1
worst = np.argmax(np.abs(deviation))
assert np.all(solved > 1) and np.all(np.diff(solved) > 0)
assert abs(deviation[worst]) < 0.10

# ---------- worked example: graphene slit, rough typical values -------------
e, h, hbar, kB = const.e, const.h, const.hbar, const.k
g, v_F = 4, 1.0e6
width, mfp, density = 500e-9, 250e-9, 1.0e16
temperature, mobility, contact_distance = 150.0, 20.0, 2.5e-6
k_F = np.sqrt(4 * np.pi * density / g)
E_F = hbar * v_F * k_F
mode_number = k_F * width / np.pi
G_S = g * e ** 2 / h * mode_number
mass = hbar * k_F / v_F
eta = density * mass * v_F * mfp / 4
G_vis = np.pi * density ** 2 * e ** 2 * width ** 2 / (32 * eta)
ratio = width / mfp
assert abs(G_vis / G_S / (np.pi ** 2 * ratio / 16) - 1) < 1e-9
G_solved = G_S * slit_ratio(ratio)


def thermal_sharvin(temp):
    """Phase-space flux through the slit at fixed net density."""
    s = E_F / (kB * temp)

    def excess(mu):
        def carriers(z):
            return z * (expit(mu - z) - expit(-mu - z))
        net = (quad(carriers, 0, mu, limit=200)[0]
               + quad(carriers, mu, mu + 50, limit=200)[0])
        return net - s ** 2 / 2

    mu = brentq(excess, 0.3 * s, 1.2 * s)
    energy = quad(lambda z: abs(mu + z) / (4 * np.cosh(z / 2) ** 2),
                  -40, 40, points=[0.0, max(-mu, -39.0)], limit=200)[0]
    flux_angle = quad(np.sin, 0, np.pi)[0]
    return (g * e ** 2 * width / (4 * np.pi ** 2) * flux_angle
            * energy * kB * temp / (hbar ** 2 * v_F))


assert abs(thermal_sharvin(5.0) / G_S - 1) < 1e-3
thermal_change = thermal_sharvin(temperature) / G_S - 1
sheet = 1 / (density * e * mobility)
spreading = 2 * sheet / np.pi * np.log(contact_distance / (width / 2))
mfp_loss = hbar * k_F * mobility / e
screening = np.sqrt(mfp * mfp_loss) / 2
slow_odd = slit_ratio(ratio, lambda q: response_with_rates(q, 0.1))

print("KINETIC MODEL (conductance in units of Sharvin value)")
print("w/l      solved    sum 1+pi^2 w/(16 l)   solved/sum-1 (%)")
for s in (0.01, 0.1, 0.3, 1.0, 2.0, 5.0, 10.0, 30.0):
    r, a = slit_ratio(s), 1 + np.pi ** 2 * s / 16
    print(f"{s:6.2f} {r:10.4f} {a:12.4f} {100 * (r / a - 1):12.2f}")
print(f"largest deviation in scan: {100 * deviation[worst]:.2f} %"
      f" at w/l = {scan[worst]:.2f}")
print(f"scan range of w/l: {scan[0]:.2f} to {scan[-1]:.1f}")
print(f"log coefficient, slit solution: {log_solver:.4f}")
print(f"log coefficient, real space, conserving: {log_conserving:.4f}")
print(f"log coefficient, real space, relaxing: {log_relaxing:.4f}")
print(f"Stokes slit flux, discretized: {stokes_flux:.5f}"
      f"  (pi/32 = {np.pi / 32:.5f})")
print(f"edge displacement, integral: {edge_shift:.4f} l")
print(f"edge displacement, wide slits: {shift_numeric:.4f} l")
print(f"edge displacement needed by the sum: {4 / np.pi ** 2:.4f} l")
print("GRAPHENE EXAMPLE (rough typical inputs)")
print(f"width {width * 1e9:.0f} nm, collision path {mfp * 1e9:.0f} nm,"
      f" w/l = {ratio:.2f}")
print(f"density {density * 1e-4:.2e} cm^-2, v_F {v_F:.1e} m/s")
print(f"temperature {temperature:.0f} K, mobility {mobility * 1e4:.1e} cm2/Vs")
print(f"Fermi wave number {k_F * 1e-9:.4f} nm^-1, E_F {E_F / e:.4f} eV")
print(f"k_F w/pi = {mode_number:.2f}, integer part {int(mode_number)}")
print(f"change on rounding down: {100 * (int(mode_number) / mode_number - 1):.2f} %")
print(f"kinematic viscosity {v_F * mfp / 4:.4f} m^2/s")
print(f"viscosity eta {eta:.3e} kg/s")
print(f"Sharvin conductance {G_S * 1e3:.3f} mS = {1 / G_S:.1f} ohm")
print(f"viscous conductance {G_vis * 1e3:.3f} mS")
print(f"sum {1e3 * (G_S + G_vis):.3f} mS")
print(f"solved {G_solved * 1e3:.3f} mS = {1 / G_solved:.1f} ohm")
print(f"solved/Sharvin {G_solved / G_S:.3f}")
print("NEGLECTED EFFECTS")
print(f"kT/E_F {kB * temperature / E_F:.4f}")
print(f"thermal change of Sharvin value {100 * thermal_change:.2f} %")
print(f"sheet resistance {sheet:.1f} ohm")
print(f"contact distance {contact_distance * 1e9:.0f} nm")
print(f"ohmic spreading resistance, both sides {spreading:.1f} ohm")
print(f"momentum-loss path {mfp_loss * 1e9:.0f} nm")
print(f"viscous screening length {screening * 1e9:.0f} nm")
print(f"harmonics 3,5,7 at 0.1 rate: solved/Sharvin {slow_odd:.3f}")
print("tests ok")
```

Printed output:

```
KINETIC MODEL (conductance in units of Sharvin value)
w/l      solved    sum 1+pi^2 w/(16 l)   solved/sum-1 (%)
  0.01     1.0155       1.0062         0.92
  0.10     1.1053       1.0617         4.11
  0.30     1.2599       1.1851         6.31
  1.00     1.7201       1.6169         6.39
  2.00     2.3367       2.2337         4.61
  5.00     4.1657       4.0843         1.99
 10.00     7.2303       7.1685         0.86
 30.00    19.5476      19.5055         0.22
largest deviation in scan: 6.87 % at w/l = 0.55
scan range of w/l: 0.01 to 60.0
log coefficient, slit solution: 0.2484
log coefficient, real space, conserving: 0.2499
log coefficient, real space, relaxing: -0.2500
Stokes slit flux, discretized: 0.09830  (pi/32 = 0.09817)
edge displacement, integral: 0.4171 l
edge displacement, wide slits: 0.4173 l
edge displacement needed by the sum: 0.4053 l
GRAPHENE EXAMPLE (rough typical inputs)
width 500 nm, collision path 250 nm, w/l = 2.00
density 1.00e+12 cm^-2, v_F 1.0e+06 m/s
temperature 150 K, mobility 2.0e+05 cm2/Vs
Fermi wave number 0.1772 nm^-1, E_F 0.1167 eV
k_F w/pi = 28.21, integer part 28
change on rounding down: -0.74 %
kinematic viscosity 0.0625 m^2/s
viscosity eta 1.168e-17 kg/s
Sharvin conductance 4.371 mS = 228.8 ohm
viscous conductance 5.393 mS
sum 9.764 mS
solved 10.215 mS = 97.9 ohm
solved/Sharvin 2.337
NEGLECTED EFFECTS
kT/E_F 0.1108
thermal change of Sharvin value -2.04 %
sheet resistance 31.2 ohm
contact distance 2500 nm
ohmic spreading resistance, both sides 45.7 ohm
momentum-loss path 2333 nm
viscous screening length 382 nm
harmonics 3,5,7 at 0.1 rate: solved/Sharvin 3.984
tests ok
```
